# Low-Temperature Coulomb Drag Between Strongly Screened Electron Layers

## The situation

Two thin electron layers lie parallel to each other at a distance $d$, with a barrier between them that electrons do not cross. A current is driven through layer 1. Layer 2 is left open, so no net current flows in it, yet a voltage appears along it: electrons in layer 1 push on those in layer 2 through the Coulomb force. By reaction, layer 1 loses momentum to a system outside it, which is a form of remote scattering. How large is this friction, and how does it depend on temperature and distance?

Each layer is a parabolic two-dimensional gas with degeneracy $g_i$ (spin times valley), mass $m_i$, density $n_i=g_ik_i^2/4\pi$, Fermi wavevector $k_i$, Fermi energy $E_i$ and Fermi velocity $v_i=2E_i/\hbar k_i$. Its density of states is $N_i=g_im_i/2\pi\hbar^2$. Temperature is $T$ and Boltzmann's constant is $k$.

## What is measured

Assume that momentum relaxation within a layer does not depend on electron energy. The current-carrying state of layer 1 is then a Fermi distribution shifted rigidly by a drift velocity $\mathbf v$. Electrons have charge $-e$, so $\mathbf j_1=-en_1\mathbf v$.

Let $f$ be the force per area on layer 2, along $\mathbf v$. With no net current there, impurities exert no net force, and balance requires $f-en_2E_2=0$. The field $E_2=f/en_2$ points along $\mathbf v$, opposite to $\mathbf j_1$. Hence
$$\rho_D\equiv-\frac{E_2}{j_1}=\frac{f}{e^2n_1n_2v}$$
is positive for like carriers.

## Response and noise of one layer

Let a potential energy $\phi\,e^{i(\mathbf q\cdot\mathbf r-\omega t)}$ act on a layer. To first order, the density-matrix element between $\mathbf k+\mathbf q$ and $\mathbf k$ obeys
$$i\hbar\,\partial_t\rho=(\varepsilon_{k+q}-\varepsilon_k)\rho+\phi\,(f_k-f_{k+q}).$$
Solving at frequency $\omega$ and summing over $\mathbf k$ gives an induced density $-\chi\phi$ with
$$\chi=g\!\int\!\frac{d^2k}{(2\pi)^2}\frac{f_k-f_{k+q}}{\varepsilon_{k+q}-\varepsilon_k-\hbar\omega-i0}.$$
With this sign the static $\chi$ is positive, and so is its imaginary part at $\omega>0$:
$$\chi''=\pi g\!\int\!\frac{d^2k}{(2\pi)^2}(f_k-f_{k+q})\,\delta(\hbar\omega-\varepsilon_{k+q}+\varepsilon_k).$$

The density also fluctuates spontaneously. Its symmetrized spectrum $S$ counts transitions both ways: replace $f_k-f_{k+q}$ above by $f_k(1-f_{k+q})+f_{k+q}(1-f_k)$ and multiply by $\hbar$. For Fermi functions whose energies differ by $\hbar\omega$,
$$f_k(1-f_{k+q})=e^{\hbar\omega/kT}f_{k+q}(1-f_k).$$
The difference of these two products is $f_k-f_{k+q}$. The ratio of their sum to their difference is $(e^{\hbar\omega/kT}+1)/(e^{\hbar\omega/kT}-1)$, so
$$S=\hbar\coth\!\left(\frac{\hbar\omega}{2kT}\right)\chi''.$$

## The force from correlated noise

The interactions within and between layers are
$$V_{11}=V_{22}=\frac{e^2}{2\epsilon q},\qquad V_{12}=V_{11}e^{-qd}.$$
In the random-phase approximation each layer responds as free electrons to the total potential: $n_i=n_i^0-\chi_i\phi_i$ with $\phi_i=\sum_jV_{ij}n_j$, where $n_i^0$ is the spontaneous noise. Thus
$$(1+\chi_1V_{11})n_1+\chi_1V_{12}n_2=n_1^0,$$
$$\chi_2V_{12}n_1+(1+\chi_2V_{22})n_2=n_2^0.$$
With the determinant $D=(1+\chi_1V_{11})(1+\chi_2V_{22})-\chi_1\chi_2V_{12}^2$,
$$n_1=\frac{(1+\chi_2V_{22})n_1^0-\chi_1V_{12}n_2^0}{D},$$
$$n_2=\frac{(1+\chi_1V_{11})n_2^0-\chi_2V_{12}n_1^0}{D}.$$

The force per area is $-\langle n_2\nabla\phi_2\rangle$, whose Fourier integrand is $-i\mathbf q\langle\phi_2n_2^*\rangle$. The real part of the correlator is even under $(\mathbf q,\omega)\to(-\mathbf q,-\omega)$ and cancels against the odd factor $\mathbf q$; the imaginary part survives. In $\phi_2$ the term $V_{22}n_2$ gives a real correlator and drops out: layer 2 exerts no net force on itself. Therefore
$$\mathbf f=\int\!\frac{d^2q}{(2\pi)^2}\int\!\frac{d\omega}{2\pi}\,\mathbf q\,V_{12}\,\mathrm{Im}\langle n_1n_2^*\rangle.$$

The two noises are independent, so
$$\langle n_1n_2^*\rangle=-\frac{V_{12}}{|D|^2}\left[(1+\chi_2V_{22})\chi_2^*S_1+\chi_1(1+\chi_1^*V_{11})S_2\right].$$
The products $\chi_i\chi_i^*$ are real. What remains is $\mathrm{Im}\,\chi_2^*=-\chi_2''$ and $\mathrm{Im}\,\chi_1=\chi_1''$:
$$V_{12}\,\mathrm{Im}\langle n_1n_2^*\rangle=|U|^2(\chi_2''S_1-\chi_1''S_2),\qquad U=\frac{V_{12}}{D}.$$

Layer 1 is in equilibrium in its own moving frame, where the frequency is $\omega'=\omega-\mathbf q\cdot\mathbf v$. So
$$\chi_2''S_1-\chi_1''S_2=\hbar\chi_1''\chi_2''\left[\coth\frac{\hbar\omega'}{2kT}-\coth\frac{\hbar\omega}{2kT}\right].$$
The bracket vanishes without drift. To first order it equals
$$\frac{\hbar\,\mathbf q\cdot\mathbf v}{2kT}\,\frac{1}{\sinh^2(\hbar\omega/2kT)},$$
and everything else may be taken at $v=0$. Averaging $\mathbf q(\mathbf q\cdot\mathbf v)$ over angle gives $q^2\mathbf v/2$. With $d^2q\to2\pi q\,dq$ and twice the integral over positive $\omega$, the prefactor of $f/v$ is
$$\frac12\cdot\frac{\hbar^2}{2kT}\cdot\frac1{2\pi}\cdot\frac{2}{2\pi}=\frac{\hbar^2}{8\pi^2kT},$$
so that
$$\rho_D=\frac{\hbar^2}{8\pi^2e^2n_1n_2kT}\int_0^\infty\!q^3dq\int_0^\infty\!d\omega\,\frac{|U|^2\chi_1''\chi_2''}{\sinh^2(\hbar\omega/2kT)}.$$

This linearization was tested with the silicon parameters used below, at 1 K and $d=30$ nm, but with densities of 4 and $3\times10^{11}$ cm$^{-2}$. The force from the noise matrix at a finite drift, $\hbar v=0.05$ meV nm, gave 85.79 µΩ; the linear integral gave 85.80 µΩ.

## Why the temperature law is quadratic

The factor $1/\sinh^2$ limits $\hbar\omega$ to a few $kT$, and the factor $e^{-qd}$ in the interaction limits $q$ to a few times $1/d$. Suppose $kT\ll E_i$, $kT\ll\hbar v_i/d$ and $k_id\gg1$. Then $f_k-f_{k+q}\approx\hbar\omega\,\delta(\varepsilon_k-E_i)$, and energy conservation becomes $\delta(\hbar v_iq\cos\theta)$, with $\theta$ the angle between $\mathbf k$ and $\mathbf q$. This vanishes at two angles, each contributing $1/\hbar v_iq$:
$$\chi_i''=\pi\hbar\omega N_i\cdot\frac{1}{2\pi}\cdot\frac{2}{\hbar v_iq}=\frac{N_i\omega}{qv_i}.$$
In the same limit $\mathrm{Re}\,\chi_i=N_i$.

Each layer supplies one power of $\omega$, because its net absorption is proportional to the integral of $f_k-f_{k+q}$ over energy, which is $\hbar\omega$. Both integrals needed follow from $1/\sinh^2x=4\sum_{n\ge1}n\,e^{-2nx}$:
$$\int_0^\infty\!\frac{x^p\,dx}{\sinh^2x}=4\sum_n\frac{n\,p!}{(2n)^{p+1}}=\frac{4\,p!\,\zeta(p)}{2^{p+1}}.$$
For $p=2$ this is $\pi^2/6$, hence
$$\int_0^\infty\!\frac{\omega^2d\omega}{\sinh^2(\hbar\omega/2kT)}=\left(\frac{2kT}{\hbar}\right)^3\frac{\pi^2}{6}=\frac{4\pi^2(kT)^3}{3\hbar^3}.$$
Divided by the $kT$ in front, it leaves $T^2$.

## Why strong screening gives the fourth power

Define $\kappa_i=e^2N_i/2\epsilon$, so that $N_iV_{11}=\kappa_i/q$. If $\kappa_id\gg1$, then $\kappa_i/q\gg1$ for the relevant $q$, and
$$D\approx\frac{\kappa_1\kappa_2}{q^2}(1-e^{-2qd}),\qquad U\approx\frac{e^2}{2\epsilon}\,\frac{q}{2\kappa_1\kappa_2\sinh qd}.$$

At small $q$ the screened interaction tends to a constant proportional to $1/d$, so $|U|^2$ contributes $d^{-2}$. The remaining weight is $q^3$ times $q^{-2}$ from the two responses; integrated up to about $1/d$, it contributes another $d^{-2}$. The full integral has $p=3$:
$$\int_0^\infty\frac{q^3dq}{\sinh^2qd}=\frac{3\zeta(3)}{2d^4}.$$

To collect factors, use $(e^2/2\epsilon)^2N_1N_2=\kappa_1\kappa_2$:
$$\rho_D=\frac{\hbar^2}{8\pi^2e^2n_1n_2kT}\cdot\frac{1}{4\kappa_1\kappa_2v_1v_2}\cdot\frac{3\zeta(3)}{2d^4}\cdot\frac{4\pi^2(kT)^3}{3\hbar^3}$$
$$=\frac{\zeta(3)(kT)^2}{16\hbar e^2n_1n_2v_1v_2\kappa_1\kappa_2d^4}.$$
Since $n_iv_i=g_ik_iE_i/2\pi\hbar$,
$$\boxed{\rho_D=\frac{\hbar}{e^2}\,\frac{\pi^2\zeta(3)}{4g_1g_2}\,\frac{(kT)^2}{E_1E_2}\,\frac{1}{k_1k_2\,\kappa_1\kappa_2\,d^4}}$$
At fixed masses and degeneracies, $\kappa_i$ does not depend on density, and $\rho_D\propto(n_1n_2)^{-3/2}$.

## How strong must the screening be?

Put $x=qd$ and $\eta=1/\kappa_1d+1/\kappa_2d$. To first order in $\eta$ the factor $1-e^{-2x}$ in $D$ becomes $1-e^{-2x}+x\eta$. Then $|U|^2$ is multiplied by
$$1-\frac{2x\eta}{1-e^{-2x}}=1-x\eta(1+\coth x).$$
This must be averaged with weight $x^3/\sinh^2x$. The first part needs $p=4$, which gives $\pi^4/30$. The second is integrated by parts, using $\cosh x/\sinh^3x=-\tfrac12\,d(1/\sinh^2x)/dx$:
$$\int_0^\infty\!\frac{x^4\cosh x}{\sinh^3x}dx=2\int_0^\infty\!\frac{x^3dx}{\sinh^2x}=3\zeta(3).$$
The correction factor is therefore
$$1-3.80\left(\frac1{\kappa_1d}+\frac1{\kappa_2d}\right),\qquad 3.80=\frac{3\zeta(3)+\pi^4/30}{3\zeta(3)/2}.$$
For equal layers the condition is $\kappa d\gg7.6$, a good deal stricter than $\kappa d\gg1$.

The limit was tested with the full thermal, dynamically screened integral at $d=400$ nm, $T=0.02$ K and $\kappa d=479$. Its ratio to the boxed law was 0.981; the corrected law predicts 0.984. Doubling $T$, $d$ or $n_2$ in turn, with the rest fixed, gave exponents 1.99, −4.00 and −1.50.

## The opposite case: weak screening

Take equal layers with $\kappa d\ll1$, keeping $k_id\gg1$ and now requiring $kT\ll\hbar v\kappa$. For $q\ll1/d$, $V_{12}\approx V_{11}$ and $D\approx1+2\kappa/q$, so $U\approx(e^2/2\epsilon)/(q+2\kappa)$; for larger $q$, $e^{-qd}$ cuts it off. The wavevector integral is then
$$\int_0^{\sim1/d}\frac{q\,dq}{(q+2\kappa)^2}\approx\ln\frac1{\kappa d}$$
to leading logarithm, and
$$\rho_D\approx\frac{\kappa^2(kT)^2}{6\hbar e^2n^2v^2}\ln\frac{1}{\kappa d}.$$
The logarithm itself must be large for this to be accurate. The constant that belongs beside it is $-(1+\gamma+2\ln2)\approx-2.96$, with $\gamma$ Euler's constant. At $\kappa d=0.01$ the formula is still too large by a factor of 2.4; the logarithm with this constant alone would give 2.8, and terms of order $\kappa d\ln(1/\kappa d)$ account for the rest. It is a formal limit: in the silicon layers below, $1/\kappa$ is less than 1 nm, and $\kappa d\ll1$ cannot be combined with $k_Fd\gg1$.

The $T^2$ survives, since it comes from the Fermi line. The $d^{-4}$ does not: it belongs to strong screening.

## A silicon double well

Take round parameters in the rough regime of Si/SiGe electron bilayers: in-plane mass $0.19\,m_e$, $g=4$, relative permittivity 12, density $4\times10^{11}$ cm$^{-2}$ in each layer, $d=30$ nm between centres, and $T=1$ K. Then $k_F=0.112$ nm$^{-1}$, $E_F=2.52$ meV and $\kappa=1.197$ nm$^{-1}$. The small quantities are $kT/E_F=0.0342$ and $kTd/\hbar v_F=0.058$; the large ones are $k_Fd=3.36$ and $\kappa d=35.9$. With $\hbar/e^2=4108$ Ω,
$$\rho_D=4108\ \Omega\times\frac{\pi^2\zeta(3)}{64}\times\frac{(0.0342)^2}{(3.36)^2(35.9)^2}\approx61\ \mu\Omega$$
per square. A current of 1 µA through a square channel would induce about 60 pV.

The full random-phase integral gives 55 µΩ, or 0.89 of the law. Finite static screening alone would give 0.82. A competing effect is that $k_Fd$ is only moderately large. Keeping the recoil term $\hbar^2q^2/2m$ in energy conservation shifts the allowed angles to $\cos\theta=-q/2k_F$ and divides each $\chi''$ by $\sqrt{1-(q/2k_F)^2}$. At the mean value $qd=1.80$ the product of two such factors is
$$\frac{1}{1-(1.80/6.72)^2}=1.08,$$
while the factor between the two ratios is $0.893/0.819=1.09$. The near agreement is partly luck. One mean value of $q$ cannot stand for the whole average: the product has a pole at $q=2k_F$, so its average over $q$ would diverge logarithmically. The weight there is very small, and temperature rounds the pole, so the effect on the drag stays modest. At 0.1 K the full integral is about 0.92 of the law, or 1.12 times the value for static screening alone; by 1 K thermal corrections have lowered this factor to 1.09.

With the other parameters fixed, the ratio to the law falls to 0.86 at 2 K and 0.83 at 4 K. The local temperature exponent between 1 and 2 K is 1.94. Between 30 and 60 nm the local distance exponent is −4.08. Its closeness to −4 does not show that the limit has been reached, since the corrections have opposite signs.

## Well width and correlations

Two neglected effects are larger than those above. For a well 10 nm wide with hard walls, the random-phase drag rises by a factor 1.77. For thin layers with a Hubbard local field, which replaces $V_{11}$ by $V_{11}(1-G)$ with $G=q/(g\sqrt{q^2+k_F^2})$, it rises by 1.64.

Both act mainly in the same way. Each weakens the repulsion within a layer to $V_{11}(1-qa)$ at small $q$, while $V_{12}$ has no correction of first order in $q$ beyond $e^{-qd}$. In $D$ the combination $1+q/\kappa$ becomes $1+q/\kappa-qa$, so $1/\kappa$ is replaced by $1/\kappa-a$ in the correction factor. For the local field $a=1/gk_F=2.2$ nm. For the well, $a$ is the mean vertical separation of two electrons, $(1/3-5/4\pi^2)\times10$ nm $=2.1$ nm, from the density $\propto\cos^2$. Both exceed $1/\kappa=0.84$ nm, so the correction changes sign. The factor $1-7.6\,(1/\kappa-a)/d$ is 1.35 for the local field and 1.31 for the well, against 0.79 at $a=0$. Both ratios are about 1.7, near the computed values. Since the corrections are not small, a first-order estimate can show only the mechanism and its rough size; the closeness of the numbers is partly accidental.

## Beside a real device

Densities of a few $10^{11}$ cm$^{-2}$ and wells near 10 nm are ordinary for such bilayers. Of the assumptions examined here, the one broken most is that of thin, weakly correlated layers: here $r_s=2.7$, and each of the two effects raises the drag by more than half. Their joint effect was not computed, so the boxed law gives the scale, perhaps within a factor of about three. The clean-layer assumption holds at a rough mobility of $2\times10^5$ cm$^2$/Vs, where the mean free path is 49 times $d$. Tunnelling through a 20 nm barrier of 0.15 eV carries a factor of about $10^{-33}$. Exchange of phonons, estimated with one isotropic longitudinal branch, rough constants, layers of zero width, a phonon mean free path of 100 µm and no interference with the Coulomb term, adds about $10^{-4}$ of the Coulomb drag at 1 K but roughly a tenth at 4 K. The estimate grows logarithmically with the assumed phonon path: at 4 K it is 6% for 10 µm, 9% for 100 µm and 11% for 1 mm.

For the channel itself, a drag-limited mobility can be defined for equal layers as $1/(ne\rho_D)$. It is $2.9\times10^{11}$ cm$^2$/Vs, a million times the assumed mobility: under these conditions drag is a probe of the interaction and does not limit transport. The figure must not be carried over to a room-temperature transistor with a gate a few nanometres away. There $k_Fd$ is of order one. With the mass and degeneracy used here, $kT$ is about four times the Fermi energy at a channel density of $10^{12}$ cm$^{-2}$ and still 0.4 of it at $10^{13}$ cm$^{-2}$. Neither condition for the two powers is then met. The remaining values are in the numerical output.

## Computed values

```
in-plane mass: 0.19 m_e; degeneracy g: 4; permittivity: 12.0
density per layer: 4.0e+11 cm^-2
centre distance d: 30 nm; well width: 10 nm
temperature: 1.0 K; kT: 0.0862 meV
Fermi wavevector: 0.1121 nm^-1
Fermi energy: 2.520 meV; Fermi temperature: 29.2 K
screening wavevector kappa: 1.197 nm^-1
kF d: 3.36; kappa d: 35.9
kT/EF: 0.0342; kT d/(hbar vF): 0.0575
hbar/e^2: 4108.2 ohm
integral x^2/sinh^2: 1.64493; x^3/sinh^2: 1.80309
integral x^4/sinh^2: 3.24697; mean q d: 1.801
screening coefficient, formula: 3.801; numeric: 3.799
noise-force drag, unequal layers: 85.793 micro-ohm
linear-integral drag, same layers: 85.797 micro-ohm
limit test: d 400 nm, T 0.02 K, kappa d 479
limit test, full/closed law: 0.9812
limit test, with first correction: 0.9841
limit exponents T, d, n2: 1.988, -4.001, -1.499
closed law, example: 61.08 micro-ohm per square
full random-phase drag: 54.55 micro-ohm per square
full/closed at 1 K: 0.893
static finite-screening factor: 0.819
first-order screening factor: 0.788
full drag at 2 K: 209.10 micro-ohm; full/closed: 0.856
full drag at 4 K: 808.61 micro-ohm; full/closed: 0.827
local T exponent, 1 to 2 K: 1.939
local d exponent, 30 to 60 nm: -4.082
drag-limited mobility: 2.86e+11 cm2/Vs
assumed channel mobility: 2.0e+05 cm2/Vs
mean free path: 1476 nm; path/d: 49
finite well width, drag factor: 1.770
Hubbard local field, drag factor: 1.639
effective Bohr radius: 3.34 nm; r_s: 2.67
phonon inputs: 9.0 eV, 2330 kg/m3, 9000 m/s, path 1e+05 nm
phonon-exchange drag at 1 K: 0.00578 micro-ohm; over Coulomb: 0.000106
phonon-exchange drag at 4 K: 69.8 micro-ohm; over Coulomb: 0.0863
barrier: 0.15 eV, 20 nm, mass 0.92 m_e
log10 of tunnelling factor: -33.1
```
